# Shear-strained [001] valleys of silicon: masses, valley drop and inversion of data

## Statement

**Model.** The silicon channel between Si:C source and drain stressors carries a uniaxial tensile stress $\sigma$ along [110]. Axes $x,y,z$ are the cubic axes, $\varepsilon_{xy}$ is the tensor shear strain (half the engineering shear), and $\mathbf k$ is measured from the X point on the $z$ axis. The two lowest conduction bands near X obey

$$H=\frac{\hbar^2k_z^2}{2m_l}+\frac{\hbar^2(k_x^2+k_y^2)}{2m_t}+\frac{\hbar^2k_0k_z}{m_l}\,\sigma_y+\left(D\varepsilon_{xy}-\frac{\hbar^2k_xk_y}{M}\right)\sigma_z ,$$

with Pauli matrices $\sigma_y,\sigma_z$. Normal strains add a common energy shift, and the coefficients do not depend on strain. Define

$$\Delta_X=\frac{2\hbar^2k_0^2}{m_l},\qquad \eta=\frac{2D\varepsilon_{xy}}{\Delta_X}.$$

At $\varepsilon_{xy}=0$ the lower band has its minima at $k_z=\pm k_0$, which represent the pair of [001] valleys, and $\Delta_X$ is the band splitting there.

**Forward result.** For $|\eta|<1$ and $|\eta|\,m_t/|M|<1$, the valley masses are

$$m_{[110]}=\frac{m_t}{1+\eta m_t/M},\qquad m_{[1\bar10]}=\frac{m_t}{1-\eta m_t/M},\qquad m_l'=\frac{m_l}{1-\eta^2}.$$

The shear lowers the valleys by $w=\Delta_X\eta^2/4$ and splits the two bands at X by $S=\Delta_X|\eta|$.

**Inverse result.** Write $m_1=m_{[110]}$ and $m_2=m_{[1\bar10]}$, and choose $M>0$. If $m_1<m_2$ and $\sigma>0$, then

$$\eta=\frac{4w}{S},\quad \Delta_X=\frac{S^2}{4w},\quad D=\frac{2C_{44}S}{\sigma},\quad \frac1{m_t}=\frac12\left(\frac1{m_1}+\frac1{m_2}\right),\quad \frac1M=\frac1{2\eta}\left(\frac1{m_1}-\frac1{m_2}\right).$$

## Problem and data

Infer $D$, $\Delta_X$, $m_t$ and $M$ from the readings below, which are made for this exercise. The reference state has equal biaxial stress $\sigma/2$ along $x$ and $y$. Masses are in units of the free-electron mass $m_0$.

| Reading | Value | Standard error |
|---|---|---|
| Stress $\sigma$ along [110] (GPa) | 2.00 | 0.05 |
| Band splitting $S$ at X (meV) | 176 | 1 |
| Valley drop $w$ from the reference state (meV) | 14.6 | 0.1 |
| Mass $m_1$ along [110] | 0.150 | 0.001 |
| Mass $m_2$ along [1-10] | 0.260 | 0.001 |
| Longitudinal mass $m_l$, reference state | 0.916 | 0.001 |
| Longitudinal mass $m_l'$, stressed channel | 1.030 | 0.001 |

The elastic constant is $C_{44}$ = 79.51 GPa (compiled value, Oses 2018), used without an error. The errors of the readings are taken as independent.

## Proof of the forward result

Let $e_0=\Delta_X/2=\hbar^2k_0^2/m_l$, $q=k_z/k_0$ and $p=\eta-\hbar^2k_xk_y/(Me_0)$. Since $(q\sigma_y+p\sigma_z)^2=q^2+p^2$, the lower band is

$$E=\frac{\hbar^2(k_x^2+k_y^2)}{2m_t}+e_0\left[\frac{q^2}{2}-\sqrt{q^2+p^2}\right].$$

**Position and drop.** On the axis $k_x=k_y=0$, $p=\eta$. With $s=\sqrt{q^2+\eta^2}$ the bracket becomes

$$\frac{(s-1)^2}{2}-\frac{1+\eta^2}{2}.$$

For $|\eta|<1$ the value $s=1$ is reached, at $q^2=1-\eta^2$. The minimum is therefore $-e_0(1+\eta^2)/2$, lower than at $\eta=0$ by $w=e_0\eta^2/2=\Delta_X\eta^2/4$.

**Longitudinal mass.** The second derivative of the bracket with respect to $q$ is $1-\eta^2/s^3$. At $s=1$ it equals $1-\eta^2$, which gives $m_l'$.

**Transverse masses.** At the minimum the square root equals 1, so to second order in $k_x,k_y$ it changes by $\eta(p-\eta)$. The energy thus gains

$$-e_0\,\eta(p-\eta)=\frac{\eta\hbar^2k_xk_y}{M}.$$

With $k_1=(k_x+k_y)/\sqrt2$ along [110] and $k_2=(k_x-k_y)/\sqrt2$ along [1-10], $k_xk_y=(k_1^2-k_2^2)/2$. The inverse masses are $1/m_t\pm\eta/M$, with the plus sign for [110]. Because $k_x$ and $k_y$ enter $E$ through quadratic forms, the mixed derivatives with $k_z$ vanish on the axis.

**Splitting.** At $\mathbf k=0$ the eigenvalues are $\pm e_0\eta$, so $S=2e_0|\eta|=\Delta_X|\eta|$. ∎

## Proof of the inverse result

**Strain.** Uniaxial stress along [110] has $\sigma_{xx}=\sigma_{yy}=\sigma_{xy}=\sigma/2$. Hooke's law for a cubic crystal, $\sigma_{xy}=2C_{44}\varepsilon_{xy}$, gives

$$\varepsilon_{xy}=\frac{\sigma}{4C_{44}}.$$

The reference state has the same normal stresses, hence the same normal strains, and no shear. The common shift cancels in $w$.

**Sign.** The eigenvalues of $H$ are unchanged when $D$ and $M$ both change sign, so the data fix the relative sign alone. With $M>0$, $m_1<m_2$ requires $\eta>0$, and $\varepsilon_{xy}>0$ then requires $D>0$.

**Parameters.** Dividing $w$ by $S$ gives $\eta=4w/S$, and $\Delta_X=S/\eta=S^2/(4w)$. From $S=2D\varepsilon_{xy}$ follows $D=2C_{44}S/\sigma$. The half-sum and half-difference of the inverse transverse masses are $1/m_t$ and $\eta/M$. ∎

## Propagation of errors

For small independent errors, the variance of a result is the sum of squared products of its partial derivatives with the errors. Logarithmic differentiation gives

$$\left(\frac{\delta\eta}{\eta}\right)^2=\left(\frac{\delta w}{w}\right)^2+\left(\frac{\delta S}{S}\right)^2,\qquad
\left(\frac{\delta\Delta_X}{\Delta_X}\right)^2=\left(\frac{\delta w}{w}\right)^2+4\left(\frac{\delta S}{S}\right)^2,$$

$$\left(\frac{\delta D}{D}\right)^2=\left(\frac{\delta S}{S}\right)^2+\left(\frac{\delta\sigma}{\sigma}\right)^2 .$$

With $u_i=1/m_i$ and $\delta u_i=\delta m_i/m_i^2$,

$$\delta m_t=\frac{m_t^2}{2}\sqrt{\delta u_1^2+\delta u_2^2},\qquad
\left(\delta\frac1M\right)^2=\frac{\delta u_1^2+\delta u_2^2}{4\eta^2}+\frac{1}{M^2}\left(\frac{\delta\eta}{\eta}\right)^2 .$$

At fixed $\delta u_i$, the mass readings' contribution to $\delta(1/M)$ grows as $1/\eta$ when the shear is reduced.

## Inferred values

The shear strain is 0.629 %.

| Parameter | Value | Standard error |
|---|---|---|
| $\eta$ | 0.332 | 0.003 |
| $\Delta_X$ (eV) | 0.530 | 0.007 |
| $D$ (eV) | 14.0 | 0.4 |
| $m_t/m_0$ | 0.1902 | 0.0008 |
| $m_0/M$ | 4.25 | 0.08 |

The relative error of the stress exceeds that of the splitting, so the stress reading contributes more to $\delta D$. It does not enter the other four results.

## Two checks

**Longitudinal mass.** The two longitudinal readings were not used in the inversion. Their ratio is 1.1245, while $1/(1-\eta^2)$ gives 1.1237. The difference is smaller than its standard error, 0.0030, which combines

$$\delta\left(\frac{1}{1-\eta^2}\right)=\frac{2\eta\,\delta\eta}{(1-\eta^2)^2}$$

with the error of the measured ratio.

**A relation between $M$ and $m_t$.** The Hamiltonian contains $M$ and $m_t$ as independent coefficients, so $1/M=1/m_t-1/m_0$ is an additional hypothesis. Its residual $r=m_0(1/M-1/m_t)+1$ shares the mass errors of both terms. With $u_i$ in units of $1/m_0$,

$$\delta r^2=\frac14\left[\left(\frac1\eta-1\right)^2\delta u_1^2+\left(\frac1\eta+1\right)^2\delta u_2^2\right]+\left(\frac{m_0}{M}\frac{\delta\eta}{\eta}\right)^2 .$$

The data give $|r|$ = 0.006 with standard error 0.066, so they are compatible with the relation at this level.

## Consequence for mobility

If the relaxation time $\tau$ is constant and unchanged by the shear, the mobility $e\tau/m_{[110]}$ of electrons in the [001] valleys rises along the channel by the factor $m_t/m_{[110]}=1+\eta m_t/M$, here 1.27.